# Half the Solid Angle: Hopping Phase from Three Noncoplanar Spins: test program

```python
"""
Result under test: an electron hopping (amplitude -t) on a triangle, its spin locked
parallel to classical unit spins n1, n2, n3 by H = -J n.sigma with J >> t, gains the
phase -Omega/2 on the path 1->2->3->1, apart from the bare factor (-t)^3.
Omega: signed solid angle of the spherical triangle n1, n2, n3 with minor-arc sides.
lam: spin-dependent hopping from spin-orbit coupling; m: thermal mean spin length.
Energies are in eV, lengths in nm, angles in rad unless labelled otherwise.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq

SX = np.array([[0, 1], [1, 0]], complex)
SY = np.array([[0, -1j], [1j, 0]])
SZ = np.diag([1.0, -1.0]).astype(complex)
ID = np.eye(2)
rng = np.random.default_rng(7)
nodes, weights = np.polynomial.legendre.leggauss(200)
nodes, weights = (nodes + 1) / 2, weights / 2


def direction(theta, phi):
    return np.array([np.sin(theta) * np.cos(phi),
                     np.sin(theta) * np.sin(phi), np.cos(theta)])


def spinor(n):
    """Spin-up state along n; n may carry extra leading axes."""
    theta = np.arccos(np.clip(n[..., 2], -1, 1))
    phi = np.arctan2(n[..., 1], n[..., 0])
    return np.stack([np.cos(theta / 2) + 0j,
                     np.exp(1j * phi) * np.sin(theta / 2)], axis=-1)


def overlap(a, b):
    return np.sum(np.conj(a) * b, axis=-1)


def wrapped(angle):
    return np.angle(np.exp(1j * angle))


def triple(n):
    return np.dot(n[0], np.cross(n[1], n[2]))


def pair_dots(n):
    return np.array([n[i] @ n[(i + 1) % 3] for i in range(3)])


def solid_angle_quadrature(n):
    """Integral of r.dS/r^3 over the flat triangle with corners n1, n2, n3."""
    u = nodes[:, None]
    v = (1 - u) * nodes[None, :]
    area_weight = weights[:, None] * weights[None, :] * (1 - u)
    r = (n[0] + u[..., None] * (n[1] - n[0]) + v[..., None] * (n[2] - n[0]))
    return np.sum(area_weight * triple(n) / np.linalg.norm(r, axis=-1)**3)


def hamiltonian(n, t, J, lam=0.0, bond_phase=0.0):
    """Full 6x6 matrix; bond_phase is gained on each hop 1->2, 2->3, 3->1."""
    H = np.zeros((6, 6), complex)
    for i in range(3):
        j = (i + 1) % 3
        hop = -(t * ID + 1j * lam * SZ) * np.exp(1j * bond_phase)
        H[2*j:2*j+2, 2*i:2*i+2] = hop
        H[2*i:2*i+2, 2*j:2*j+2] = hop.conj().T
        H[2*i:2*i+2, 2*i:2*i+2] = -J * (n[i][0]*SX + n[i][1]*SY + n[i][2]*SZ)
    return H


def forward_phase(n, t, J, lam=0.0):
    """Loop phase 1->2->3->1 from the exact low states of the full matrix."""
    energy, states = np.linalg.eigh(hamiltonian(n, t, J, lam))
    basis = np.zeros((6, 3), complex)
    for i in range(3):
        basis[2*i:2*i+2, i] = spinor(np.sign(J) * n[i])
    left, _, right = np.linalg.svd(basis.conj().T @ states[:, :3])
    rotation = left @ right
    h = rotation @ np.diag(energy[:3] + abs(J)) @ rotation.conj().T
    return np.angle(-h[1, 0] * h[2, 1] * h[0, 2])


def random_unit():
    v = rng.normal(size=3)
    return v / np.linalg.norm(v)


def arc(a, b, s):
    """Points and tangents on the minor arc from a to b, 0 <= s <= 1."""
    w = np.arccos(a @ b)
    s = np.asarray(s)[:, None]
    point = (np.sin((1 - s) * w) * a + np.sin(s * w) * b) / np.sin(w)
    tangent = w * (-np.cos((1 - s) * w) * a + np.cos(s * w) * b) / np.sin(w)
    return point, tangent


# Random triads: hopping phase and trace formula against the true solid angle
count, largest, worst_phase, worst_trace = 0, 0.0, 0.0, 0.0
while count < 40:
    n = np.array([random_unit() for _ in range(3)])
    if abs(triple(n)) < 0.2 or np.min(1 + pair_dots(n)) < 0.1:
        continue
    count += 1
    omega = solid_angle_quadrature(n)
    largest = max(largest, abs(omega))
    trace_phase = np.arctan2(triple(n), 1 + pair_dots(n).sum())
    worst_trace = max(worst_trace, abs(trace_phase - omega / 2))
    worst_phase = max(worst_phase,
                      abs(wrapped(forward_phase(n, 1.0, 1e5) + omega / 2)),
                      abs(wrapped(forward_phase(n, 1.0, -1e5) - omega / 2)))
assert largest > np.pi          # the quadrant of the phase is really tested
assert worst_trace < 1e-8
assert worst_phase < 2e-4       # remaining finite-J shift is of order t/J

# Geodesic lemma, and the line integral with the first spin at the pole
worst_arc, worst_line, count = 0.0, 0.0, 0
while count < 20:
    n = np.array([[0.0, 0.0, 1.0], random_unit(), random_unit()])
    if abs(triple(n)) < 0.2 or np.min(1 + pair_dots(n)) < 0.1:
        continue
    count += 1
    points, _ = arc(n[1], n[2], np.linspace(0, 1, 30))
    chi = spinor(points)
    closed = np.prod(overlap(chi[:-1], chi[1:])) * overlap(chi[-1], chi[0])
    worst_arc = max(worst_arc, abs(np.angle(closed)))
    p, d = arc(n[1], n[2], nodes)
    dphi = (p[:, 0]*d[:, 1] - p[:, 1]*d[:, 0]) / (p[:, 0]**2 + p[:, 1]**2)
    line = np.sum(weights * (1 - p[:, 2]) / 2 * dphi)
    bond = np.angle(overlap(spinor(n[1]), spinor(n[2])))
    worst_line = max(worst_line, abs(line - bond),
                     abs(line - solid_angle_quadrature(n) / 2))
assert worst_arc < 1e-10
assert worst_line < 1e-7


# Leading corrections, tested on a triad without symmetry
def finite_J_shift(n, t, J):
    return t / (4 * J) * triple(n) * np.sum(1 / (1 + pair_dots(n)))


def spin_orbit_shift(n, t, lam):
    return lam / t * sum((n[i][2] + n[(i+1) % 3][2]) / (1 + n[i] @ n[(i+1) % 3])
                         for i in range(3))


generic = np.array([direction(0.5, 0.3), direction(1.2, 1.9), direction(0.9, 4.0)])
half_generic = solid_angle_quadrature(generic) / 2
errors = []
for J in (100.0, 200.0):
    actual = -forward_phase(generic, 1.0, J) - half_generic
    predicted = finite_J_shift(generic, 1.0, J)
    errors.append(abs(actual - predicted))
    assert errors[-1] < 0.2 * abs(predicted)
assert errors[1] < errors[0] / 3    # what remains is of second order in t/J
so_actual = forward_phase(generic, 1.0, 1e5, 1e-3) - forward_phase(generic, 1.0, 1e5)
assert abs(so_actual - spin_orbit_shift(generic, 1.0, 1e-3)) < 2e-5

# Worked example: rough values in the regime of a kagome iron-tin ferromagnet
side_nm, t, J = 0.27, 0.2, 1.0
tilt_deg, lam = 45.0, 0.010
temperature, curie, field = 300.0, 650.0, 10.0
spins = np.array([direction(np.radians(tilt_deg), 2*np.pi*i/3) for i in range(3)])
omega = solid_angle_quadrature(spins)
dots, volume = pair_dots(spins), triple(spins)
loop = np.prod([overlap(spinor(spins[i]), spinor(spins[(i+1) % 3])) for i in range(3)])
t_eff = t * abs(overlap(spinor(spins[0]), spinor(spins[1])))
area = np.sqrt(3) / 4 * (side_nm * 1e-9)**2
flux = const.hbar * omega / (2 * const.e)
levels = {m: -J - 2*t_eff*np.cos(omega/6 + 2*np.pi*m/3) for m in (0, 1, -1)}
splitting = 2 * np.sqrt(3) * t_eff * np.sin(abs(omega) / 6)

J_big = 1e5 * t
numeric = np.linalg.eigvalsh(hamiltonian(spins, t, J_big))[:3] + J_big
assert np.allclose(numeric, np.sort(list(levels.values())) + J, atol=1e-5)
assert abs(numeric[2] - numeric[1] - splitting) < 1e-5
# A real flux opposite to the spin-made one restores the degenerate pair
cancelled = np.linalg.eigvalsh(hamiltonian(spins, t, J_big, 0, omega/6))[:3]
doubled = np.linalg.eigvalsh(hamiltonian(spins, t, J_big, 0, -omega/6))[:3]
assert cancelled[2] - cancelled[1] < 1e-5
assert doubled[2] - doubled[1] > 1.5 * splitting

# Sizes of the neglected effects
phase_full = forward_phase(spins, t, J)
levels_full = np.linalg.eigvalsh(hamiltonian(spins, t, J))[:3]
phase_so_plus = forward_phase(spins, t, J_big, lam)
phase_so_minus = forward_phase(spins, t, J_big, -lam)


def langevin(x):
    return 1 / np.tanh(x) - 1 / x


m_thermal = brentq(lambda m: m - langevin(3*m*curie/temperature), 0.1, 1.0)
kappa = 3 * m_thermal * curie / temperature
phase_thermal = -np.arctan2(m_thermal**3 * volume, 1 + m_thermal**2 * dots.sum())

samples = 200000
thermal_spinors = []
for n in spins:
    uniform = rng.random(samples)
    c = 1 + np.log(uniform + (1 - uniform) * np.exp(-2*kappa)) / kappa
    c = np.clip(c, -1, 1)
    angle = 2 * np.pi * rng.random(samples)
    e1 = np.cross(n, [0.0, 0.0, 1.0])
    e1 /= np.linalg.norm(e1)
    e2 = np.cross(n, e1)
    radius = np.sqrt(1 - c**2)
    cloud = (c[:, None]*n + (radius*np.cos(angle))[:, None]*e1
             + (radius*np.sin(angle))[:, None]*e2)
    thermal_spinors.append(spinor(cloud))
s1, s2, s3 = thermal_spinors
sampled = np.mean(overlap(s1, s2) * overlap(s2, s3) * overlap(s3, s1))
assert abs(-np.angle(sampled) - phase_thermal) < 0.01   # sampling noise about 0.002

kT = const.k * temperature / const.e
field_phase = const.e * field * area / const.hbar

print(f"random triads: largest |Omega| = {largest:.3f} sr")
print(f"random triads: worst hopping-phase error = {worst_phase:.1e} rad")
print(f"random triads: worst trace-formula error = {worst_trace:.1e} rad")
print(f"side of triangle = {side_nm:.2f} nm")
print(f"hopping t = {t:.3f} eV")
print(f"exchange J = {J:.3f} eV, splitting 2J = {2*J:.3f} eV")
print(f"tilt of spins = {tilt_deg:.1f} deg")
print(f"n_i.n_j = {dots[0]:.4f}")
print(f"n1.(n2 x n3) = {volume:.4f}")
print(f"loop product B = {loop.real:.4f} + i*({loop.imag:.4f})")
print(f"solid angle Omega = {omega:.4f} sr")
print(f"ideal phase 1->2->3->1 = {-omega/2:.4f} rad = {-np.degrees(omega/2):.2f} deg")
print(f"equivalent flux = {omega/(4*np.pi):.5f} h/e")
print(f"area of triangle = {area*1e18:.5f} nm^2")
print(f"equivalent field = {flux/area:.4e} T")
print(f"reduced hopping t' = {t_eff:.4f} eV")
for m in (0, 1, -1):
    print(f"ideal level m = {m:+d}, measured from -J: {levels[m]+J:.4f} eV")
print(f"ideal splitting of m = +1 and -1: {splitting:.4f} eV")
print("six-state levels from -J:", ", ".join(f"{x+J:.4f}" for x in levels_full), "eV")
print(f"six-state splitting of upper pair: {levels_full[2]-levels_full[1]:.4f} eV")
print(f"finite J: phase from six states = {phase_full:.4f} rad")
print(f"finite J: shift from six states = {phase_full+omega/2:.4f} rad")
print(f"finite J: first-order shift = {-finite_J_shift(spins, t, J):.4f} rad")
print(f"spin-orbit hopping lambda = {lam*1e3:.1f} meV")
print(f"spin-orbit: first-order shift = {spin_orbit_shift(spins, t, lam):.4f} rad")
print(f"spin-orbit: phase for +lambda = {phase_so_plus:.4f} rad")
print(f"spin-orbit: phase for -lambda = {phase_so_minus:.4f} rad")
print(f"temperature = {temperature:.0f} K, Curie temperature = {curie:.0f} K")
print(f"thermal: mean spin length m = {m_thermal:.4f}")
print(f"thermal: phase of averaged loop = {phase_thermal:.4f} rad")
print(f"thermal: same phase by sampling = {-np.angle(sampled):.3f} rad")
print(f"thermal energy kT = {kT:.4f} eV, kT/(2J) = {kT/(2*J):.4f}")
print(f"true field {field:.0f} T: size of phase = {field_phase:.2e} rad")
print("all good")
```

Printed output:

```
random triads: largest |Omega| = 4.331 sr
random triads: worst hopping-phase error = 1.1e-05 rad
random triads: worst trace-formula error = 2.1e-14 rad
side of triangle = 0.27 nm
hopping t = 0.200 eV
exchange J = 1.000 eV, splitting 2J = 2.000 eV
tilt of spins = 45.0 deg
n_i.n_j = 0.2500
n1.(n2 x n3) = 0.9186
loop product B = 0.4375 + i*(0.2296)
solid angle Omega = 0.9667 sr
ideal phase 1->2->3->1 = -0.4834 rad = -27.69 deg
equivalent flux = 0.07693 h/e
area of triangle = 0.03157 nm^2
equivalent field = 1.0079e+04 T
reduced hopping t' = 0.1581 eV
ideal level m = +0, measured from -J: -0.3121 eV
ideal level m = +1, measured from -J: 0.2000 eV
ideal level m = -1, measured from -J: 0.1121 eV
ideal splitting of m = +1 and -1: 0.0879 eV
six-state levels from -J: -0.3306, 0.0841, 0.2000 eV
six-state splitting of upper pair: 0.1159 eV
finite J: phase from six states = -0.6280 rad
finite J: shift from six states = -0.1446 rad
finite J: first-order shift = -0.1102 rad
spin-orbit hopping lambda = 10.0 meV
spin-orbit: first-order shift = 0.1697 rad
spin-orbit: phase for +lambda = -0.3109 rad
spin-orbit: phase for -lambda = -0.6500 rad
temperature = 300 K, Curie temperature = 650 K
thermal: mean spin length m = 0.8102
thermal: phase of averaged loop = -0.3163 rad
thermal: same phase by sampling = -0.317 rad
thermal energy kT = 0.0259 eV, kT/(2J) = 0.0129
true field 10 T: size of phase = 4.80e-04 rad
all good
```
